**Zero-thickness intercept from three flat-band voltages**

For equivalent oxide thicknesses t of 2, 4 and 6 nm and independent reading errors of standard deviation s = 10 mV, the least-squares intercept a of V = a + bt has standard error s√(7/3) = 15.28 mV. Here V is the flat-band voltage, and the slope b is set by the fixed charge at the Si/SiO₂ interface. The program asserts this result by fitting lines to all eight combinations of ±10 mV errors, and asserts the spread and 95 % coverage for normal random errors. A constrained minimization confirms that the least-squares weights 4/3, 1/3 and −2/3 give the smallest variance among unbiased linear estimates. A discrete Poisson solution of the HfO₂/SiO₂ stack confirms the linear voltage law and the shift caused by charge between the layers. For the example readings, the output gives an intercept of −415 mV and an effective work function of 4.612 eV, with a random standard error of 0.015 eV. It also shows that a −30 mV departure of the thinnest sample alone would shift the intercept by −40 mV, which the standard error does not cover.

## Verification by program

```python
"""
Result under test: flat-band voltages read at exact equivalent oxide
thicknesses (EOT) of 2, 4, 6 nm with independent 10 mV errors give a
least-squares zero-thickness intercept with standard error
10 mV * sqrt(7/3), about 15 mV.
Model: V = a + b*t, a = (Phi_eff - Phi_s)/e, b = -e*N_f/eps_ox.
V: flat-band voltage (mV), t: EOT (nm), N_f: fixed charges per area at the
Si/SiO2 interface, Phi_eff: effective work function of the gate,
Phi_s: work function of the p-type silicon.
"""
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize

e = const.e
eps0 = const.epsilon_0
k_ox = 3.9
eps_ox = k_ox * eps0
t = np.array([2.0, 4.0, 6.0])
sigma = 10.0


def fit(thickness, volts):
    """Numerical least-squares line; returns intercept and slope."""
    slope, intercept = np.polyfit(thickness, volts, 1)
    return intercept, slope


def rms(x):
    return np.sqrt(np.mean(np.asarray(x)**2))


# Derived formulas
m = t.mean()
S = np.sum((t - m)**2)
weights = 1 / len(t) - m * (t - m) / S
se_a = sigma * np.sqrt(1 / len(t) + m**2 / S)
se_b = sigma / np.sqrt(S)

# Weights from the response of the numerical fit to each reading
response = np.array([fit(t, row)[0] for row in np.eye(3)])
assert np.allclose(response, weights, atol=1e-12)
assert np.allclose(weights, [4 / 3, 1 / 3, -2 / 3])

# Exact average over all equally likely independent +-10 mV errors
signs = np.array(list(product([-1, 1], repeat=3)))
fits = np.array([fit(t, sigma * s) for s in signs])
se_enum = rms(fits[:, 0])
assert abs(se_enum - se_a) < 1e-9
assert abs(rms(fits[:, 1]) - se_b) < 1e-9
assert abs(se_a - sigma * np.sqrt(7 / 3)) < 1e-9
assert round(se_enum) == 15

# Normal errors: spread and coverage (tolerances allow sampling noise)
rng = np.random.default_rng(7)
noise = rng.normal(0, sigma, (3, 200000))
a_random = np.polyfit(t, noise, 1)[1]
coverage = np.mean(np.abs(a_random) < 1.96 * se_a)
assert abs(a_random.std() / se_a - 1) < 0.01
assert abs(coverage - 0.95) < 0.004

# Smallest variance among all unbiased linear estimates
best = minimize(lambda c: c @ c, [1.0, 0.0, 0.0], method="SLSQP",
                constraints=[{"type": "eq", "fun": lambda c: c.sum() - 1},
                             {"type": "eq", "fun": lambda c: c @ t}],
                options={"ftol": 1e-13})
assert best.success and np.allclose(best.x, weights, atol=1e-4)
for u in (-0.3, 0.2):
    other = weights + u * np.array([1, -2, 1])
    assert abs(other.sum() - 1) < 1e-12 and abs(other @ t) < 1e-12
    assert abs(other @ other - weights @ weights - 6 * u**2) < 1e-12
outer = [fit(t[[0, 2]], sigma * s[[0, 2]])[0] for s in signs]
se_outer = rms(outer)
assert se_outer > se_a

# Worked example: chosen readings and rough typical material parameters
V = np.array([-435.0, -465.0, -480.0])
a, b = fit(t, V)
residuals = V - a - b * t
charge_per_slope = 1e6 * eps_ox / e * 1e-4   # (mV/nm) to cm^-2
N_f = -b * charge_per_slope
se_N = se_b * charge_per_slope
T, chi, gap, N_A, n_i = 300.0, 4.05, 1.12, 1e17, 1e10


def silicon_work_function(temp, doping):
    """p-type Si in eV; fixed gap, n_i scaled from its 300 K value."""
    kT = const.k * temp / e
    kT0 = const.k * 300.0 / e
    ni = n_i * (temp / 300)**1.5 * np.exp(-gap / 2 * (1 / kT - 1 / kT0))
    return chi + gap / 2 + kT * np.log(doping / ni)


phi_s = silicon_work_function(T, N_A)
phi_eff = phi_s + a / 1000

# Discrete Poisson equation for HfO2 (gate side) on SiO2 (silicon side)
d_hk, k_hk = 2.0, 20.0
eot_hk = d_hk * k_ox / k_hk


def stack_voltage(eot, n_si, n_mid, cells=12):
    """Gate voltage (mV) for zero silicon field; sheet charges in cm^-2."""
    d_ox = eot - eot_hk
    cap = np.r_[np.full(cells, k_hk * eps0 / (d_hk * 1e-9 / cells)),
                np.full(cells, eps_ox / (d_ox * 1e-9 / cells))]
    n = 2 * cells
    matrix, charge = np.zeros((n, n)), np.zeros(n)
    charge[cells - 1] = e * n_mid * 1e4
    charge[n - 1] = e * n_si * 1e4
    for node in range(1, n + 1):
        row = node - 1
        matrix[row, node - 1] -= cap[node - 1]
        if node < n:
            matrix[row, node] += cap[node - 1] + cap[node]
            if node + 1 < n:
                matrix[row, node + 1] -= cap[node]
    return 1000 * np.linalg.solve(matrix, charge)[0]


V_poisson = np.array([stack_voltage(x, N_f, 0) for x in t])
assert np.allclose(V_poisson, b * t, rtol=1e-8)

# Neglected effects, each as a change or added spread of the intercept
N_mid = 1e12
V_mid = np.array([stack_voltage(x, N_f, N_mid) for x in t])
shift_mid = fit(t, V_mid)[0] - fit(t, V_poisson)[0]
formula_mid = -1000 * e * N_mid * 1e4 * eot_hk * 1e-9 / eps_ox
assert abs(shift_mid - formula_mid) < 1e-6

common = fit(t, V + 10)[0] - a
assert abs(common - 10) < 1e-9
rolloff = -30.0
shift_roll = fit(t, V + np.array([rolloff, 0, 0]))[0] - a
assert abs(shift_roll - 4 / 3 * rolloff) < 1e-9

line = a + b * t
dt = 0.1
spread_t = rms([fit(t + dt * s, line)[0] - a for s in signs])
assert abs(spread_t / (abs(b) * dt * np.sqrt(7 / 3)) - 1) < 0.05
offset_t = 0.4
shift_t = fit(t + offset_t, V)[0] - a
assert abs(shift_t + b * offset_t) < 1e-9
spread_q = rms([fit(t, line + 0.1 * b * t * s)[0] - a for s in signs])
total = np.sqrt(se_a**2 + spread_t**2 + spread_q**2)

shift_dope = 1000 * (silicon_work_function(T, 1.1 * N_A) - phi_s)
shift_temp = 1000 * (silicon_work_function(T + 5, N_A) - phi_s)
leak, area, resistance = 1e-2, 1e-4, 100.0
drop = 1000 * leak * area * resistance
shift_leak = fit(t, V + np.array([drop, 0, 0]))[0] - a
N_v = 3e19
degeneracy = 1000 * const.k * T / e * N_A / (N_v * 2**1.5)
field = abs(b) * 0.01   # 1 mV/nm = 0.01 MV/cm

print("EOT values (nm):", t)
print(f"Error of each reading: {sigma:.0f} mV")
print(f"Mean EOT: {m:.1f} nm; sum of squares S: {S:.1f} nm^2")
print("Intercept weights:", np.round(response, 4))
print(f"Sum of squared weights: {response @ response:.4f}")
print(f"Intercept standard error, formula: {se_a:.2f} mV")
print(f"Same, all eight sign combinations: {se_enum:.2f} mV")
print(f"Same, normal random errors: {a_random.std():.1f} mV")
print(f"Coverage of +-1.96 standard errors: {100*coverage:.1f} %")
print(f"95 % half-width: {1.96*se_a:.1f} mV")
print(f"Error part from mean: {sigma/np.sqrt(3):.2f} mV")
print(f"Error part from slope: {m*se_b:.2f} mV")
print(f"Standard error, outer two points only: {se_outer:.2f} mV")
print("EXAMPLE readings (mV):", V)
print(f"Intercept: {a:.1f} mV; slope: {b:.2f} mV/nm")
print("Residuals (mV):", np.round(residuals, 2))
print(f"Slope standard error: {se_b:.2f} mV/nm")
print(f"Fixed charge N_f: {N_f:.2e} cm^-2, error {se_N:.1e} cm^-2")
print(f"Si: chi {chi} eV, gap {gap} eV, T {T:.0f} K")
print(f"Si: N_A {N_A:.0e} cm^-3, n_i {n_i:.0e} cm^-3")
print(f"Silicon work function: {phi_s:.3f} eV")
print(f"Effective work function: {phi_eff:.3f} eV")
print(f"Its random standard error: {se_a/1000:.3f} eV")
print(f"HfO2: {d_hk:.1f} nm, k = {k_hk:.0f}, EOT {eot_hk:.2f} nm")
print("NEGLECTED EFFECTS: intercept shift or added spread")
print(f"HfO2/SiO2 charge +{N_mid:.0e} cm^-2: shift {shift_mid:.1f} mV")
print(f"Common +10 mV reading error: shift {common:.1f} mV")
print(f"Roll-off {rolloff:.0f} mV at 2 nm: shift {shift_roll:.1f} mV")
print(f"Random EOT error {dt} nm: spread {spread_t:.2f} mV")
print(f"All EOT values {offset_t} nm larger: shift {shift_t:.1f} mV")
print(f"Random 10 % N_f variation: spread {spread_q:.2f} mV")
print(f"Total with both random spreads: {total:.1f} mV")
print(f"Leakage {leak} A/cm^2, {area} cm^2, {resistance:.0f} ohm:")
print(f"  voltage drop {drop:.2f} mV, shift {shift_leak:.2f} mV")
print(f"Oxide field at flat band: {field:.2f} MV/cm")
print("Changes of silicon work function:")
print(f"Doping 10 % higher: {shift_dope:.1f} meV")
print(f"Temperature 5 K higher: {shift_temp:.1f} meV")
print(f"Hole degeneracy (N_v {N_v:.0e} cm^-3): {degeneracy:.3f} meV")
print("verified")
```

It prints:

```
EOT values (nm): [2. 4. 6.]
Error of each reading: 10 mV
Mean EOT: 4.0 nm; sum of squares S: 8.0 nm^2
Intercept weights: [ 1.3333  0.3333 -0.6667]
Sum of squared weights: 2.3333
Intercept standard error, formula: 15.28 mV
Same, all eight sign combinations: 15.28 mV
Same, normal random errors: 15.2 mV
Coverage of +-1.96 standard errors: 95.1 %
95 % half-width: 29.9 mV
Error part from mean: 5.77 mV
Error part from slope: 14.14 mV
Standard error, outer two points only: 15.81 mV
EXAMPLE readings (mV): [-435. -465. -480.]
Intercept: -415.0 mV; slope: -11.25 mV/nm
Residuals (mV): [ 2.5 -5.   2.5]
Slope standard error: 3.54 mV/nm
Fixed charge N_f: 2.42e+11 cm^-2, error 7.6e+10 cm^-2
Si: chi 4.05 eV, gap 1.12 eV, T 300 K
Si: N_A 1e+17 cm^-3, n_i 1e+10 cm^-3
Silicon work function: 5.027 eV
Effective work function: 4.612 eV
Its random standard error: 0.015 eV
HfO2: 2.0 nm, k = 20, EOT 0.39 nm
NEGLECTED EFFECTS: intercept shift or added spread
HfO2/SiO2 charge +1e+12 cm^-2: shift -18.1 mV
Common +10 mV reading error: shift 10.0 mV
Roll-off -30 mV at 2 nm: shift -40.0 mV
Random EOT error 0.1 nm: spread 1.72 mV
All EOT values 0.4 nm larger: shift 4.5 mV
Random 10 % N_f variation: spread 5.61 mV
Total with both random spreads: 16.4 mV
Leakage 0.01 A/cm^2, 0.0001 cm^2, 100 ohm:
  voltage drop 0.10 mV, shift 0.13 mV
Oxide field at flat band: 0.11 MV/cm
Changes of silicon work function:
Doping 10 % higher: 2.5 meV
Temperature 5 K higher: -3.0 meV
Hole degeneracy (N_v 3e+19 cm^-3): 0.030 meV
verified
```
